**Orthodox tunnelling rate: quantum dynamics, detailed balance and a gold nanocrystal**

The program tests $\Gamma(W)=W/[e^2R(1-e^{-W/kT})]$ and $\Gamma(W)/\Gamma(-W)=e^{W/kT}$, where $W$ is the electrostatic free energy released by one electron transfer, $R$ the tunnel resistance and $T$ the temperature. It asserts that quadrature of the Fermi integral reproduces the rate, and that the unitary evolution of two coupled Fermi seas gives both one-way rates within 1%. It also asserts that the capacitor energies with source work give $W$, and that the master equation with one electrode has the Gibbs distribution as its stationary state. Junction-wise balance is asserted to fail under bias, and a single effective temperature to fail for electrodes at different temperatures. The rate ratio is asserted to survive a phonon mode, random level couplings and an energy-dependent barrier. For the example at 300 K the output shows rates of 33.4 and 6.17 per second at $W=0.0437$ eV. The rough phonon model lowers the forward rate to 0.70 of the orthodox value.

## Numerical verification

```python
# Result under test: the orthodox single-electron tunnelling rate
#   Gamma(W) = W / (e^2 R (1 - exp(-W/kT))),  Gamma(W)/Gamma(-W) = exp(W/kT)
# W  : electrostatic free energy released by the event (eV)
# R  : tunnel resistance (ohm);  kT : thermal energy (eV)
# Example: gold nanocrystal in SiO2 charged from a gold electrode, with a gate.
# n  : number of extra electrons on the nanocrystal
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.special import expit

e = sc.e
kB = sc.k / e


def fermi(x):
    return expit(-x)


def window(W, kT):
    """Closed form of the Fermi integral, in the unit of W and kT."""
    x = np.asarray(W, dtype=float) / kT
    small = np.abs(x) < 1e-10
    safe = np.where(small, 1.0, x)
    return kT * np.where(small, 1.0 + x / 2, safe / -np.expm1(-safe))


def rate(W, kT, R):
    return window(W, kT) / (e * R)      # W in eV, result in 1/s


grid = np.linspace(-8, 8, 64001)
step = grid[1] - grid[0]


def fermi_integral(W, kT_from, kT_to):
    """Quadrature of f(E)[1-f(E+W)], energies from own Fermi levels."""
    return step * np.sum(fermi(grid / kT_from) * fermi(-(grid + W) / kT_to))


# ---------- rate integral by quadrature ----------
T = 300.0
kT = kB * T
for W in (-0.3, -0.05, 0.0, 0.02, 0.1, 0.5):
    forward = fermi_integral(W, kT, kT)
    reverse = fermi_integral(-W, kT, kT)
    assert abs(forward / window(W, kT) - 1) < 1e-8
    assert abs(forward - reverse - W) < 1e-9
    assert abs(np.log(forward / reverse) - W / kT) < 1e-7


# ---------- both one-way rates from exact quantum dynamics ----------
def counted_rates(W, conductance, half_band=20.0, spacing=0.1):
    """Two coupled Fermi seas, hbar = kT = 1; rates from counting statistics."""
    levels = np.arange(-half_band, half_band - spacing / 4, spacing) + spacing / 2
    m = len(levels)
    coupling = spacing * np.sqrt(conductance / (2 * np.pi))
    H = np.diag(np.concatenate([levels, levels]))
    H[:m, m:] = coupling
    H[m:, :m] = coupling
    occ = np.concatenate([fermi(levels - W / 2), fermi(levels + W / 2)])
    energies, vectors = np.linalg.eigh(H)
    times, means, variances = (15.0, 40.0), [], []
    for t in times:
        U = (vectors * np.exp(-1j * energies * t)) @ vectors.T
        A = U[m:, :].conj().T @ U[m:, :]
        A[np.arange(m, 2 * m), np.arange(m, 2 * m)] -= 1
        means.append(np.sum(occ * np.diag(A).real))
        variances.append(occ @ (np.abs(A) ** 2) @ (1 - occ))
    span = times[1] - times[0]
    net = (means[1] - means[0]) / span
    total = (variances[1] - variances[0]) / span
    return (total + net) / 2 / conductance, (total - net) / 2 / conductance


W_dyn = 1.5
dyn_forward, dyn_reverse = counted_rates(W_dyn, 1e-4)
assert abs(dyn_forward / window(W_dyn, 1.0) - 1) < 0.01
assert abs(dyn_reverse / window(-W_dyn, 1.0) - 1) < 0.01

# ---------- electrostatics of the nanocrystal ----------
Ct, Cg, Vg, R = 1.1e-18, 0.5e-18, 0.30, 1e16
C = Ct + Cg


def free_energy(n, V):
    """Stored energy minus work of the gate source, in eV."""
    phi = (Cg * V - n * e) / C
    stored = 0.5 * Ct * phi**2 + 0.5 * Cg * (V - phi) ** 2
    return (stored - Cg * (V - phi) * V) / e


def released(n, V):
    return Cg * V / C - (n + 0.5) * e / C


states = np.arange(-4, 7)
F = free_energy(states, Vg)
W_n = released(states[:-1], Vg)
assert np.allclose(F[:-1] - F[1:], W_n, atol=1e-12)


# ---------- stationary state of the master equation ----------
def stationary(up, down):
    size = len(up) + 1
    G = np.zeros((size, size))
    for i in range(size - 1):
        G[i + 1, i] += up[i]
        G[i, i] -= up[i]
        G[i, i + 1] += down[i]
        G[i + 1, i + 1] -= down[i]
    G[-1, :] = 1.0
    rhs = np.zeros(size)
    rhs[-1] = 1.0
    return np.linalg.solve(G, rhs)


up, down = rate(W_n, kT, R), rate(-W_n, kT, R)
P = stationary(up, down)
gibbs = np.exp(-(F - F.min()) / kT)
gibbs /= gibbs.sum()
assert np.allclose(P, gibbs, atol=1e-10)
i0 = int(np.where(states == 0)[0][0])
flux_in, flux_out = P[i0] * up[i0], P[i0 + 1] * down[i0]
assert abs(flux_in / flux_out - 1) < 1e-8

# two electrodes with a bias between them: junction-wise balance must fail
bias = 0.10
upL, downL = rate(W_n + bias / 2, kT, R), rate(-W_n - bias / 2, kT, R)
upR, downR = rate(W_n - bias / 2, kT, R), rate(-W_n + bias / 2, kT, R)
PB = stationary(upL + upR, downL + downR)
netL = np.sum(PB[:-1] * upL - PB[1:] * downL)
netR = np.sum(PB[:-1] * upR - PB[1:] * downR)
assert abs(netL + netR) < 1e-8 * abs(netL)
assert netL > 0.05 * flux_in

# unequal temperatures: no single temperature describes the ratio
T_hot = 900.0
T_eff = []
for W in (0.02, 1.0):
    ratio = fermi_integral(W, kT, kB * T_hot) / fermi_integral(-W, kB * T_hot, kT)
    T_eff.append(W / (kB * np.log(ratio)))
assert abs(T_eff[1] / T_eff[0] - 1) > 0.05

# ---------- do the parameters suit the geometry? ----------
radius, gap, gate_gap, eps_r = 2.5e-9, 2e-9, 8e-9, 3.9
height = radius + gap
charge, position, total_charge = 1.0, 0.0, 0.0
for _ in range(60):                       # successive image charges
    total_charge += charge
    distance = 2 * height - position
    charge, position = charge * radius / distance, radius**2 / distance
C_sphere = 4 * np.pi * sc.epsilon_0 * eps_r * radius
C_image = C_sphere * total_charge
a = np.arccosh(height / radius)
C_series = C_sphere * np.sinh(a) * np.sum(1 / np.sinh(a * np.arange(1, 60)))
assert abs(C_image / C_series - 1) < 1e-10
thickness = gap + 2 * radius + gate_gap
barrier, mass = 4.2, 0.42                 # rough gold/SiO2 values
kappa = np.sqrt(2 * mass * sc.m_e * barrier * e) / sc.hbar
G_wkb = 2 * e**2 / sc.h * radius / (4 * gap) * np.exp(-2 * kappa * gap)

# ---------- neglected effects ----------
W0 = float(W_n[i0])
# (a) polar lattice: displaced oscillator, transition weights from overlaps
eps_fast, phonon = 2.1, 0.10              # rough SiO2 values
reorganisation = e / (2 * C) * (eps_r / eps_fast - 1)
S = reorganisation / phonon
size = 60
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
overlap2 = expm(np.sqrt(S) * (lower.T - lower)) ** 2
quanta = np.arange(size)
thermal = np.exp(-quanta * phonon / kT)
thermal /= thermal.sum()
weights = overlap2 * thermal[None, :]
emitted = phonon * (quanta[:, None] - quanta[None, :])
assert abs(np.sum(weights * emitted) / reorganisation - 1) < 1e-6


def phonon_window(W):
    return np.sum(weights * window(W - emitted, kT))


phonon_factor = phonon_window(W0) / window(W0, kT)
phonon_ratio = phonon_window(W0) / phonon_window(-W0)
assert abs(np.log(phonon_ratio) - W0 / kT) < 1e-6

# (b) discrete nanocrystal levels, random couplings without spin-orbit effects
density = 59e27                           # rough gold atom density, 1/m^3
N_el = density * 4 / 3 * np.pi * radius**3
E_F = sc.hbar**2 * (3 * np.pi**2 * density) ** (2 / 3) / (2 * sc.m_e) / e
spacing = 4 * E_F / (3 * N_el)
ladder = np.arange(-0.8, 0.8, spacing)
fill = fermi((ladder - W0) / kT) * fermi(-ladder / kT)
empty = fermi(ladder / kT) * fermi(-(ladder - W0) / kT)
assert abs(spacing * fill.sum() / window(W0, kT) - 1) < 1e-6
rng = np.random.default_rng(1)
strengths = rng.standard_normal((3000, len(ladder))) ** 2
fills, empties = strengths @ fill, strengths @ empty
spread = fills.std() / fills.mean()
assert np.allclose(np.log(fills / empties), W0 / kT, atol=1e-8)

# (c) energy-dependent transmission of the tilted barrier
nodes, node_weights = np.polynomial.legendre.leggauss(30)
y = np.linspace(-2, 2, 8001)


def transmission(W):
    depth = barrier - y[:, None] - W * nodes[None, :] / 2
    k = np.sqrt(2 * mass * sc.m_e * depth * e) / sc.hbar
    return np.exp(-2 * gap * (k @ node_weights) / 2)


def barrier_window(W):
    occupied_empty = fermi((y - abs(W) / 2) / kT) * fermi(-(y + abs(W) / 2) / kT)
    if W < 0:
        occupied_empty = fermi((y + abs(W) / 2) / kT) * fermi(-(y - abs(W) / 2) / kT)
    return (y[1] - y[0]) * np.sum(occupied_empty * transmission(abs(W)))


unit = barrier_window(0.0) / kT           # fixes R at zero bias
barrier_factor = barrier_window(W0) / unit / window(W0, kT)
barrier_factor_1 = barrier_window(1.0) / unit / window(1.0, kT)
barrier_ratio = barrier_window(W0) / barrier_window(-W0)
assert abs(np.log(barrier_ratio) - W0 / kT) < 1e-6

# ---------- atomic units ----------
hartree = sc.physical_constants["Hartree energy in eV"][0]
t_au = sc.physical_constants["atomic unit of time"][0]
R_au = R / (sc.hbar / e**2)
rate_au = (W0 / hartree) / R_au / (1 - np.exp(-W0 / kT))
assert abs(rate_au / t_au / up[i0] - 1) < 1e-6

kT_use = kB * 358.0
W_loss = -released(0, 0.0)
loss = rate(W_loss, kT, R)

print(f"Two Fermi seas, W/kT = {W_dyn}: forward R*rate/kT = {dyn_forward:.4f}")
print(f"  formula, forward = {window(W_dyn, 1.0):.4f}")
print(f"  dynamics, reverse = {dyn_reverse:.4f}")
print(f"  formula, reverse = {window(-W_dyn, 1.0):.4f}")
print(f"Temperature = {T:.0f} K, kT = {kT:.5f} eV")
print(f"Ct = {Ct*1e18:.1f} aF, Cg = {Cg*1e18:.1f} aF, C = {C*1e18:.1f} aF")
print(f"Gate voltage = {Vg:.2f} V, R = {R:.1e} ohm")
print(f"Diameter = {2e9*radius:.1f} nm, tunnel oxide = {gap*1e9:.1f} nm")
print(f"Gate oxide = {gate_gap*1e9:.1f} nm, SiO2 permittivity = {eps_r}")
print(f"Sphere-plane capacitance = {C_image*1e18:.3f} aF")
print(f"Gate coupling Cg/C = {Cg/C:.4f}, height fraction = {height/thickness:.4f}")
print(f"Barrier = {barrier} eV, oxide mass = {mass} electron masses (rough)")
print(f"WKB resistance for these rough values = {1/G_wkb:.1e} ohm")
print(f"Charging step e^2/C = {e/C:.5f} eV")
print(f"Gate voltage where W_0 = 0: {e/(2*Cg):.4f} V")
print(f"W_0 (0 to 1 electron) = {W0:.5f} eV, W_0/kT = {W0/kT:.4f}")
print(f"W_1 (1 to 2 electrons) = {W_n[i0+1]:.5f} eV")
print(f"Rate at W = 0: {rate(0.0, kT, R):.3f} 1/s")
print(f"Forward rate 0 to 1 = {up[i0]:.3f} 1/s")
print(f"Reverse rate 1 to 0 = {down[i0]:.3f} 1/s")
print(f"Rate ratio = {up[i0]/down[i0]:.4f}, exp(W_0/kT) = {np.exp(W0/kT):.4f}")
print(f"R = {R_au:.4e} hbar/e^2, forward rate = {rate_au:.4e} atomic units")
for n in (-1, 0, 1, 2):
    print(f"Occupation P({n}) = {P[i0+n]:.5f}")
print(f"Flux 0 to 1 = {flux_in:.4f} 1/s, flux 1 to 0 = {flux_out:.4f} 1/s")
print(f"Zero gate voltage: energy released on loss = {W_loss:.5f} eV")
print(f"  loss rate = {loss:.3f} 1/s, mean lifetime = {1e3/loss:.2f} ms")
print(f"At 358 K: forward = {rate(W0, kT_use, R):.3f} 1/s")
print(f"  reverse at 358 K = {rate(-W0, kT_use, R):.3f} 1/s")
print(f"Two electrodes, bias {bias:.2f} V: net flux = {netL:.3f} 1/s")
print(f"Electrodes at {T:.0f} K and {T_hot:.0f} K, effective temperature:")
print(f"  W = 0.02 eV: {T_eff[0]:.1f} K; W = 1 eV: {T_eff[1]:.1f} K")
print(f"Phonon energy = {phonon:.2f} eV, fast permittivity = {eps_fast} (rough)")
print(f"Lattice reorganisation energy = {reorganisation:.4f} eV, S = {S:.3f}")
print(f"Forward rate with phonons / orthodox = {phonon_factor:.3f}")
print(f"Rate ratio with phonons = {phonon_ratio:.4f}")
print(f"Gold: {N_el:.0f} electrons, Fermi energy = {E_F:.2f} eV")
print(f"Level spacing = {spacing*1e3:.2f} meV, spacing/kT = {spacing/kT:.3f}")
print(f"Relative rate spread without spin-orbit coupling = {spread:.3f}")
print(f"Barrier energy dependence, rate factor at W_0 = {barrier_factor:.4f}")
print(f"  rate factor at W = 1 eV: {barrier_factor_1:.3f}")
print(f"  rate ratio at W_0 with this barrier = {barrier_ratio:.4f}")
print(f"Mean field, gate to electrode = {Vg/thickness/1e8:.3f} MV/cm")
print(f"Mean field across tunnel gap at n = 0: {Cg*Vg/C/gap/1e8:.3f} MV/cm")
print(f"R/(h/e^2) = {R*e**2/sc.h:.2e}")
print("OK")
```

Running it gives:

```
Two Fermi seas, W/kT = 1.5: forward R*rate/kT = 1.9301
  formula, forward = 1.9308
  dynamics, reverse = 0.4306
  formula, reverse = 0.4308
Temperature = 300 K, kT = 0.02585 eV
Ct = 1.1 aF, Cg = 0.5 aF, C = 1.6 aF
Gate voltage = 0.30 V, R = 1.0e+16 ohm
Diameter = 5.0 nm, tunnel oxide = 2.0 nm
Gate oxide = 8.0 nm, SiO2 permittivity = 3.9
Sphere-plane capacitance = 1.516 aF
Gate coupling Cg/C = 0.3125, height fraction = 0.3000
Barrier = 4.2 eV, oxide mass = 0.42 electron masses (rough)
WKB resistance for these rough values = 2.7e+16 ohm
Charging step e^2/C = 0.10014 eV
Gate voltage where W_0 = 0: 0.1602 V
W_0 (0 to 1 electron) = 0.04368 eV, W_0/kT = 1.6897
W_1 (1 to 2 electrons) = -0.05645 eV
Rate at W = 0: 16.136 1/s
Forward rate 0 to 1 = 33.436 1/s
Reverse rate 1 to 0 = 6.171 1/s
Rate ratio = 5.4178, exp(W_0/kT) = 5.4178
R = 2.4341e+12 hbar/e^2, forward rate = 8.0877e-16 atomic units
Occupation P(-1) = 0.00055
Occupation P(0) = 0.14218
Occupation P(1) = 0.77032
Occupation P(2) = 0.08675
Flux 0 to 1 = 4.7539 1/s, flux 1 to 0 = 4.7539 1/s
Zero gate voltage: energy released on loss = 0.05007 eV
  loss rate = 36.515 1/s, mean lifetime = 27.39 ms
At 358 K: forward = 36.002 1/s
  reverse at 358 K = 8.737 1/s
Two electrodes, bias 0.10 V: net flux = 17.781 1/s
Electrodes at 300 K and 900 K, effective temperature:
  W = 0.02 eV: 662.9 K; W = 1 eV: 760.4 K
Phonon energy = 0.10 eV, fast permittivity = 2.1 (rough)
Lattice reorganisation energy = 0.0429 eV, S = 0.429
Forward rate with phonons / orthodox = 0.696
Rate ratio with phonons = 5.4178
Gold: 3862 electrons, Fermi energy = 5.53 eV
Level spacing = 1.91 meV, spacing/kT = 0.074
Relative rate spread without spin-orbit coupling = 0.152
Barrier energy dependence, rate factor at W_0 = 1.0009
  rate factor at W = 1 eV: 1.560
  rate ratio at W_0 with this barrier = 5.4178
Mean field, gate to electrode = 0.200 MV/cm
Mean field across tunnel gap at n = 0: 0.469 MV/cm
R/(h/e^2) = 3.87e+11
OK
```
